# Saturating Grain-Boundary Segregation: An Implicit Fisher Solver and Le Claire Bias: test program

```python
"""
Grain-boundary diffusion (Fisher geometry) with a saturating McLean isotherm.
Result under test: an implicit, column-eliminated Newton solver is correct, and
a Le Claire fit with constant segregation gives too small a value of K*delta*D_b
in the saturated zone, while in the dilute tail its saturation bias vanishes.
Symbols (SI units): D bulk diffusivity, D_B boundary diffusivity, DELTA boundary
width, K dilute segregation factor, X bulk solute fraction, theta boundary
occupancy, x distance from the boundary, y depth, T_END anneal time,
P_TRUE = K*DELTA*D_B, w = y/L_W the scaled depth at the end of the anneal,
M(y) solute content of a thin section at depth y per unit boundary length.
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import erfc

TEMP = 873.0
E_SEG = 0.40
D = 1.5e-16
D_B = 1.0e-11
DELTA = 0.5e-9
T_END = 24 * 3600.0
KT = k_B * TEMP / q_e
K = np.exp(E_SEG / KT)
P_TRUE = K * DELTA * D_B
L_D = np.sqrt(D * T_END)
L_W = np.sqrt(P_TRUE / 2) * (T_END / D) ** 0.25
W_MAX = 12.0
LE_CLAIRE = 1.322
WINDOWS = [(100e-6, 300e-6), (200e-6, 600e-6), (600e-6, 1000e-6)]


def bulk_fraction(theta, a):
    """Bulk fraction in equilibrium with theta, and its derivative.
    a is the solute interaction in units of kT (zero for McLean)."""
    base = np.exp(a * theta) / (K * (1 - theta))
    z = base * theta
    dz = base * (1 + a * theta + theta / (1 - theta))
    return z / (1 + z), dz / (1 + z) ** 2


def surface_occupancy(x_surf, a=0.0):
    target = K * x_surf / (1 - x_surf)
    if a == 0.0:
        return target / (1 + target)
    return brentq(lambda s: s * np.exp(a * s) - target * (1 - s), 0, 1,
                  xtol=1e-14)


def x_grid(n_x):
    x = 8 * L_D * (np.arange(n_x + 1) / n_x) ** 2
    h = np.diff(x)
    return h, 0.5 * (h[:-1] + h[1:])


def solve(x_surf, storage=1.0, a=0.0, n_t=300, n_y=240, n_x=80):
    """March to T_END; storage=0 drops the solute held in the boundary."""
    y = np.linspace(0, W_MAX * L_W, n_y + 1)
    dy = y[1]
    h, vol = x_grid(n_x)
    theta = np.zeros(n_y + 1)
    theta[0] = surface_occupancy(x_surf, a)
    theta_s = theta[0]
    edge = bulk_fraction(theta, a)[0]
    bulk = np.zeros((n_x - 1, n_y + 1))
    older = (theta, edge, bulk)
    cap = storage * DELTA / 2
    trans = DELTA / 2 * D_B / dy ** 2
    counts, longest, rise = [], [], 0.0
    half = None
    for n in range(1, n_t + 1):
        now = (theta, edge, bulk)
        if n == 1:
            sigma = n_t ** 4 / T_END
            past = now
        else:
            sigma = 1.5 * n_t / (4 * (n / n_t) ** 3 * T_END)
            past = tuple((4 * u - v) / 3 for u, v in zip(now, older))
        # bulk columns: response to history and to a unit boundary value
        ab = np.zeros((3, n_x - 1))
        ab[0, 1:] = -D / h[1:-1]
        ab[2, :-1] = -D / h[1:-1]
        ab[1] = vol * sigma + D / h[:-1] + D / h[1:]
        rhs = np.zeros((n_x - 1, n_y + 2))
        rhs[:, :-1] = (vol * sigma)[:, None] * past[2]
        rhs[0, -1] = D / h[0]
        sol = solve_banded((1, 1), ab, rhs)
        free, gain = sol[:, :-1], sol[:, -1]
        # Newton iteration for the boundary occupancy
        th = theta.copy()
        moves = []
        for _ in range(40):
            xb, dxb = bulk_fraction(th, a)
            g = th + a * (th ** 2 / 2 - th ** 3 / 3)
            dg = (1 + a * th * (1 - th))[1:-1]
            res = (cap * sigma * (th - past[0])
                   + h[0] / 2 * sigma * (xb - past[1])
                   - D / h[0] * (free[0] + (gain[0] - 1) * xb))[1:-1]
            res = res - trans * (g[2:] - 2 * g[1:-1] + g[:-2])
            jac = np.zeros((3, n_y - 1))
            jac[0, 1:] = -trans * dg[1:]
            jac[2, :-1] = -trans * dg[:-1]
            jac[1] = (cap * sigma + 2 * trans * dg
                      + (h[0] / 2 * sigma + D / h[0] * (1 - gain[0]))
                      * dxb[1:-1])
            step = solve_banded((1, 1), jac, -res)
            th[1:-1] += step
            if moves:
                rise = max(rise, step.max() / theta_s)
            moves.append(np.abs(step).max() / theta_s)
            if moves[-1] < 1e-10:
                break
        assert moves[-1] < 1e-10, "Newton iteration did not converge"
        counts.append(len(moves))
        if len(moves) > len(longest):
            longest = moves
        older = now
        theta = th
        edge = bulk_fraction(theta, a)[0]
        bulk = free + gain[:, None] * edge[None, :]
        if 2 * n == n_t:
            half = h[0] * edge + 2 * vol @ bulk + 2 * cap * theta
    content = h[0] * edge + 2 * vol @ bulk + 2 * cap * theta
    return dict(y=y, M=content, theta=theta, half=half, rise=rise,
                counts=np.array(counts), longest=longest)


def at_w(run, w, key="M"):
    """Logarithmic interpolation of a section profile at scaled depth w."""
    keep = run["y"] <= 10.5 * L_W
    return np.exp(np.interp(w * L_W, run["y"][keep], np.log(run[key][keep])))


def le_claire(run, window):
    """Product s*delta*D_b from the slope of ln M against y^(6/5)."""
    pick = (run["y"] >= window[0]) & (run["y"] <= window[1])
    slope = np.polyfit(run["y"][pick] ** 1.2, np.log(run["M"][pick]), 1)[0]
    return LE_CLAIRE * np.sqrt(D / T_END) * (-slope) ** (-5 / 3)


mp.mp.dps = 40


def series_content(w):
    """Exact scaled section content for constant segregation, no storage."""
    return float(mp.fsum((-mp.mpf(w)) ** n / mp.factorial(n)
                         * mp.rgamma(mp.mpf(3) / 2 - mp.mpf(n) / 4)
                         for n in range(200)))


# --- dilute limit against the exact series
TINY = 1e-9
X_TOP = 0.01
lin0 = solve(TINY, storage=0.0)
err_series = 0.0
for w in (1, 2, 4, 6, 8):
    exact = 2 * TINY * L_D * series_content(w)
    err_series = max(err_series, abs(at_w(lin0, w) / exact - 1))
assert err_series < 0.015, err_series

# --- constant of the Le Claire formula from the exact series
w_fit = np.linspace(2, 6, 17)
ln_f = np.log([series_content(w) for w in w_fit])
slope_w = -np.polyfit(w_fit ** 1.2, ln_f, 1)[0]
const_series = 2 * slope_w ** (5 / 3)
assert abs(const_series / LE_CLAIRE - 1) < 0.05, const_series

# --- dilute limit with boundary storage against numerical Laplace inversion
lin = solve(TINY)
err_laplace = 0.0
for w in (1, 4):
    def transform(p, depth=w * L_W):
        q = mp.sqrt(p / (D_B * T_END) + 2 * mp.sqrt(D * p / T_END) / P_TRUE)
        return (2 * L_D / mp.sqrt(p) + DELTA * K) / p * mp.exp(-depth * q)
    exact = TINY * float(mp.invertlaplace(transform, 1, method="talbot"))
    err_laplace = max(err_laplace, abs(at_w(lin, w) / exact - 1))
assert err_laplace < 0.015, err_laplace

# --- saturated case: similarity, uptake balance, constant tail amplitude
sat0 = solve(X_TOP, storage=0.0)
err_collapse = max(abs(4 * at_w(sat0, w / 2, "half") / at_w(sat0, w) - 1)
                   for w in (1, 2, 3, 4, 5))
assert err_collapse < 0.02, err_collapse
dy0 = sat0["y"][1]
uptake = dy0 * (sat0["M"].sum() - 0.5 * (sat0["M"][0] + sat0["M"][-1]))
t3 = sat0["theta"][:3]
inflow = DELTA * D_B * (3 * t3[0] - 4 * t3[1] + t3[2]) / (2 * dy0)
err_uptake = abs(inflow * T_END / (0.75 * uptake) - 1)
assert err_uptake < 0.02, err_uptake
amp = {w: at_w(sat0, w) / at_w(lin0, w) * TINY / X_TOP
       for w in (1, 2, 3, 4, 6, 9)}
assert abs(amp[9] / amp[6] - 1) < 0.05, amp
assert amp[3] / amp[1] < 0.95, amp


# --- saturated case against an unreduced stiff integration of all unknowns
def unreduced(x_surf, n_y, n_x):
    h, vol = x_grid(n_x)
    dy = W_MAX * L_W / n_y
    top = surface_occupancy(x_surf)
    rows = n_y - 1
    size = rows * n_x

    def rate(_, state):
        u = state.reshape(rows, n_x)
        th = u[:, 0] * top
        den = K - (K - 1) * th
        cols = np.column_stack([th / den, u[:, 1:] * x_surf, np.zeros(rows)])
        flow = D * np.diff(cols, axis=1) / h
        full = np.concatenate([[top], th, [0.0]])
        along = DELTA / 2 * D_B * np.diff(full, 2) / dy ** 2
        out = np.empty_like(u)
        out[:, 0] = ((along + flow[:, 0])
                     / (DELTA / 2 + h[0] / 2 * K / den ** 2) / top)
        out[:, 1:] = np.diff(flow, axis=1) / vol / x_surf
        return (out * T_END).ravel()

    mark = np.zeros(size)
    mark[::n_x] = 1
    one = np.ones(size)
    pattern = diags([one[1:], one, one[1:], mark[:-n_x], mark[:-n_x]],
                    [-1, 0, 1, -n_x, n_x], format="csc")
    ans = solve_ivp(rate, (0, 1), np.zeros(size), method="BDF", rtol=1e-5,
                    atol=1e-9, jac_sparsity=pattern, t_eval=[1.0])
    assert ans.success
    u = ans.y[:, -1].reshape(rows, n_x)
    th = u[:, 0] * top
    return (h[0] * th / (K - (K - 1) * th) + 2 * x_surf * u[:, 1:] @ vol
            + DELTA * th)


direct = unreduced(X_TOP, 48, 30)
reduced = solve(X_TOP, n_y=48, n_x=30)["M"][1:-1]
nodes = np.array([4, 8, 16, 24]) - 1
err_direct = np.max(np.abs(reduced[nodes] / direct[nodes] - 1))
assert err_direct < 0.01, err_direct

# --- bias of the fit for several surface fractions
fractions = [1e-4, 1e-3, 3e-3, X_TOP]
runs = [solve(xs) for xs in fractions]
sat = runs[-1]
base = np.array([le_claire(lin, win) for win in WINDOWS]) / P_TRUE
bias = np.array([[le_claire(r, win) for win in WINDOWS]
                 for r in runs]) / P_TRUE
pure = bias / base
assert np.all(np.diff(pure[:, :2], axis=0) < 0), pure
assert pure[-1, 0] < pure[-1, 1] < pure[-1, 2], pure
assert abs(pure[-1, 2] - 1) < 0.03, pure
assert max(r["rise"] for r in runs) < 1e-10

coarse = solve(X_TOP, n_t=150, n_y=120, n_x=40)
grid_change = le_claire(coarse, WINDOWS[1]) / P_TRUE / bias[-1, 1] - 1
assert abs(grid_change) < 0.015, grid_change

# --- neglected effects
yy, mm = sat["y"], sat["M"]
m_y = np.gradient(mm, yy)
m_yy = np.gradient(m_y, yy)
zone = (yy >= WINDOWS[1][0]) & (yy <= WINDOWS[1][1])
depth_term = np.max(np.abs(D * m_yy * T_END / (mm / 2 - yy * m_y / 4))[zone])
SPACING = 50e-6
overlap = 2 * erfc(SPACING / 2 / (2 * L_D))
W_INT = 0.05
inter = [le_claire(solve(X_TOP, a=s * W_INT / KT), WINDOWS[1]) / P_TRUE
         for s in (-1, 1)]
nodes_h, weights_h = np.polynomial.hermite_e.hermegauss(30)
spread = np.sum(weights_h * np.exp(W_INT * nodes_h / KT)) / weights_h.sum()

theta_top = surface_occupancy(X_TOP)
s_surf = theta_top / X_TOP
print(f"temperature {TEMP:.0f} K, kT = {KT:.5f} eV, time {T_END/3600:.0f} h")
print(f"segregation energy {E_SEG:.2f} eV, K = {K:.1f}")
print(f"D = {D:.2e} m2/s, D_b = {D_B:.2e} m2/s, delta = {DELTA*1e9:.2f} nm")
print(f"true product K*delta*D_b = {P_TRUE:.3e} m3/s")
print(f"bulk length sqrt(D t) = {L_D*1e6:.2f} um")
print(f"depth unit L (w = y/L) = {L_W*1e6:.1f} um")
print(f"alpha = K delta/(2 sqrt(Dt)) = {K*DELTA/(2*L_D):.4f}")
print(f"beta = P/(2 D sqrt(Dt)) = {P_TRUE/(2*D*L_D):.0f}")
print(f"series slope in w^(6/5), w = 2 to 6: {slope_w:.4f}")
print(f"Le Claire constant: series {const_series:.3f}, used {LE_CLAIRE}")
print(f"max error, dilute run vs series: {100*err_series:.2f} %")
print(f"max error, dilute run vs Laplace: {100*err_laplace:.2f} %")
print(f"max difference, unreduced ODE run: {100*err_direct:.2f} %")
print(f"max error of t^(1/4) collapse: {100*err_collapse:.2f} %")
print(f"uptake balance error: {100*err_uptake:.2f} %")
print(f"Newton iterations per step: mean {sat['counts'].mean():.2f}, "
      f"max {sat['counts'].max()}")
print("relative corrections, hardest step: "
      + " ".join(f"{m:.1e}" for m in sat["longest"]))
print(f"largest rise after first iteration: {sat['rise']:.1e} of theta0")
print("saturated/constant-K content, no storage, 1 at%:")
for w, v in amp.items():
    print(f"  w = {w}: {v:.4f}")
print("P_fit/P_true in windows 100-300, 200-600, 600-1000 um:")
print("  constant K:   " + " ".join(f"{b:.3f}" for b in base))
for xs, row in zip(fractions, bias):
    print(f"  X0 = {100*xs:.2f} at%: " + " ".join(f"{b:.3f}" for b in row)
          + f"  (K X0 = {K*xs:.3f}, theta0 = {surface_occupancy(xs):.3f})")
print("same, divided by the constant-K row (saturation alone):")
for xs, row in zip(fractions, pure):
    print(f"  X0 = {100*xs:.2f} at%: " + " ".join(f"{b:.3f}" for b in row))
print("P_fit at 1 at% (m3/s): "
      + " ".join(f"{b*P_TRUE:.3e}" for b in bias[-1]))
print(f"surface ratio theta0/X0 at 1 at%: {s_surf:.1f}")
print("D_b from P_fit/(delta K), m2/s: "
      + " ".join(f"{b*P_TRUE/(DELTA*K):.2e}" for b in bias[-1]))
print("D_b from P_fit/(delta theta0/X0), m2/s: "
      + " ".join(f"{b*P_TRUE/(DELTA*s_surf):.2e}" for b in bias[-1]))
print(f"half-resolution change, 200-600 um: {100*grid_change:.2f} %")
print(f"bulk depth diffusion / rate of change: {depth_term:.1e}")
print(f"overlap at mid-grain, {SPACING*1e6:.0f} um spacing: {overlap:.1e} of X0")
print(f"P_fit/P_true, 200-600 um, attraction {W_INT} eV: {inter[0]:.3f}")
print(f"P_fit/P_true, 200-600 um, repulsion {W_INT} eV: {inter[1]:.3f}")
print(f"dilute K factor from {W_INT} eV site-energy spread: {spread:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
temperature 873 K, kT = 0.07523 eV, time 24 h
segregation energy 0.40 eV, K = 203.8
D = 1.50e-16 m2/s, D_b = 1.00e-11 m2/s, delta = 0.50 nm
true product K*delta*D_b = 1.019e-18 m3/s
bulk length sqrt(D t) = 3.60 um
depth unit L (w = y/L) = 110.6 um
alpha = K delta/(2 sqrt(Dt)) = 0.0142
beta = P/(2 D sqrt(Dt)) = 943
series slope in w^(6/5), w = 2 to 6: 0.7688
Le Claire constant: series 1.290, used 1.322
max error, dilute run vs series: 0.04 %
max error, dilute run vs Laplace: 0.03 %
max difference, unreduced ODE run: 0.04 %
max error of t^(1/4) collapse: 0.26 %
uptake balance error: 0.55 %
Newton iterations per step: mean 3.19, max 4
relative corrections, hardest step: 2.6e-02 4.5e-05 1.4e-10 6.3e-18
largest rise after first iteration: 7.7e-17 of theta0
saturated/constant-K content, no storage, 1 at%:
  w = 1: 0.3421
  w = 2: 0.2739
  w = 3: 0.2548
  w = 4: 0.2487
  w = 6: 0.2461
  w = 9: 0.2459
P_fit/P_true in windows 100-300, 200-600, 600-1000 um:
  constant K:   0.923 0.998 1.002
  X0 = 0.01 at%: 0.916 0.996 1.002  (K X0 = 0.020, theta0 = 0.020)
  X0 = 0.10 at%: 0.867 0.986 1.002  (K X0 = 0.204, theta0 = 0.169)
  X0 = 0.30 at%: 0.806 0.974 1.002  (K X0 = 0.611, theta0 = 0.380)
  X0 = 1.00 at%: 0.739 0.961 1.002  (K X0 = 2.038, theta0 = 0.673)
same, divided by the constant-K row (saturation alone):
  X0 = 0.01 at%: 0.992 0.999 1.000
  X0 = 0.10 at%: 0.938 0.988 1.000
  X0 = 0.30 at%: 0.873 0.976 1.000
  X0 = 1.00 at%: 0.801 0.963 1.000
P_fit at 1 at% (m3/s): 7.534e-19 9.789e-19 1.021e-18
surface ratio theta0/X0 at 1 at%: 67.3
D_b from P_fit/(delta K), m2/s: 7.39e-12 9.61e-12 1.00e-11
D_b from P_fit/(delta theta0/X0), m2/s: 2.24e-11 2.91e-11 3.03e-11
half-resolution change, 200-600 um: 0.17 %
bulk depth diffusion / rate of change: 1.6e-03
overlap at mid-grain, 50 um spacing: 1.8e-06 of X0
P_fit/P_true, 200-600 um, attraction 0.05 eV: 0.970
P_fit/P_true, 200-600 um, repulsion 0.05 eV: 0.953
dilute K factor from 0.05 eV site-energy spread: 1.247
ALL CHECKS PASSED
```
